# Comparing half-magnetoresistance voltages from I/V and dI/dV: test program

```python
# Result under test: in a magnetic tunnel junction whose parallel (P) differential
# conductance is constant and whose antiparallel (AP) one rises as 1 + |V|/V1,
# the bias that halves the magnetoresistance (TMR) taken from I/V is exactly twice
# the bias that halves the TMR taken from dI/dV, which is V1*T0/(2+T0).
# T0: zero-bias TMR (R_AP-R_P)/R_P; V1: bias that doubles the AP conductance;
# g_p, g_ap: differential conductances as functions of bias (volts).
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import hbar, m_e, e, k


def by_parallel(ratio):
    """TMR normalized by R_P; ratio is conductance P / conductance AP."""
    return ratio - 1


def by_antiparallel(ratio):
    """TMR normalized by R_AP."""
    return 1 - 1 / ratio


def current(g, v):
    return quad(g, 0, v, epsabs=1e-12, epsrel=1e-10, limit=200)[0]


def half_voltages(g_p, g_ap, measure=by_parallel, v_max=5.0):
    """Half voltages (differential, dc) found from their definitions."""
    target = measure(g_p(0.0) / g_ap(0.0)) / 2
    v_diff = brentq(lambda v: measure(g_p(v) / g_ap(v)) - target,
                    0, v_max, xtol=1e-12)
    v_dc = brentq(lambda v: measure(current(g_p, v) / current(g_ap, v)) - target,
                  1e-5, v_max, xtol=1e-12)
    return v_diff, v_dc


def flat(v):
    return 1.0


def ap_line(t0, v1):
    return lambda v: (1 + v / v1) / (1 + t0)


# The main result for weak, medium and strong magnetoresistance
for t0, v1 in [(0.4, 0.5), (1.5, 0.7), (6.0, 1.0)]:
    found_diff, found_dc = half_voltages(flat, ap_line(t0, v1))
    assert abs(found_diff - v1 * t0 / (2 + t0)) < 1e-8
    assert abs(found_dc - 2 * v1 * t0 / (2 + t0)) < 1e-7

# Worked example
T0, V1 = 1.5, 0.70
RA_P = 1.0e4          # ohm um^2
AREA = 4.0            # um^2
D_MGO = 2.0           # nm
TEMP = 300.0          # K
g_ap = ap_line(T0, V1)
v_diff, v_dc = half_voltages(flat, g_ap)

# Other normalization, and both conductances linear
pess_diff, pess_dc = half_voltages(flat, g_ap, by_antiparallel)
assert abs(pess_dc / pess_diff - 2) < 1e-7
assert abs(pess_diff - v_diff) > 0.1
both_diff, both_dc = half_voltages(lambda v: 1 + v / 3.0, g_ap)
assert abs(both_dc / both_diff - 2) < 1e-7

# Power-law rises
power_ratio = {}
for n in (0.5, 1.0, 2.0, 3.0):
    a, b = half_voltages(flat, lambda v: (1 + (v / V1) ** n) / (1 + T0))
    power_ratio[n] = b / a
    assert abs(b / a - (n + 1) ** (1 / n)) < 1e-6

# Any steady rise of the AP conductance puts the dc half voltage higher
for rise in (lambda v: np.tanh(v / 0.4), lambda v: np.expm1(v / 0.5)):
    a, b = half_voltages(flat, lambda v: (1 + rise(v)) / (1 + T0))
    assert b > a and abs(b / a - 2) > 0.01

# Polynomials whose average over [0, V] equals the midpoint value for every V
u, V = sp.symbols("u V", positive=True)
c = sp.symbols("c0:6")
poly = sum(c[j] * u**j for j in range(6))
gap = sp.expand(sp.integrate(poly, (u, 0, V)) / V - poly.subs(u, V / 2))
solution = sp.solve(sp.Poly(gap, V).coeffs(), c, dict=True)[0]
assert solution == {c[j]: 0 for j in range(2, 6)}

# A linear rise that stops before the dc half voltage
V_STOP = 0.40


def ap_stopped(v_stop):
    return lambda v: (1 + min(v, v_stop) / V1) / (1 + T0)


stop_diff, stop_dc = half_voltages(flat, ap_stopped(V_STOP))
assert abs(stop_diff - v_diff) < 1e-8
assert abs(stop_dc - V_STOP**2 / (2 * (V_STOP - v_diff))) < 1e-5
for v in (1.0, 5.0, 20.0):   # rise ends at the differential half voltage
    mean_ap = (current(ap_stopped(v_diff), v_diff)
               + (v - v_diff) * ap_stopped(v_diff)(v)) / v
    assert 1 / mean_ap - 1 > T0 / 2

# Thermal rounding of the cusp by two Fermi edges
theta = k * TEMP / e


def rounded(v):
    v = max(v, 1e-9)
    return v / np.tanh(v / (2 * theta))


edge = np.linspace(-30, 30, 1201) * theta
weight = 1 / (4 * theta * np.cosh(edge / (2 * theta)) ** 2)
weight = weight * (edge[1] - edge[0])
for v in (0.0, 0.03, 0.1, 0.3):
    smeared = weight @ np.abs(v + edge[:, None] - edge[None, :]) @ weight
    # tolerance: the grid step resolves the kink only to second order
    assert abs(smeared - rounded(v)) < 2e-3 * theta
warm_diff, warm_dc = half_voltages(
    flat, lambda v: (1 + (rounded(v) - 2 * theta) / V1) / (1 + T0))

# Barrier curvature: normal-incidence WKB current through a tilted barrier
PHI, MASS = 3.0, 0.4   # eV, electron masses
wave = np.sqrt(2 * MASS * m_e * e) / hbar * 1e-9   # 1/(nm sqrt(eV))
node, node_w = np.polynomial.legendre.leggauss(24)


def barrier_current(v):
    energy = node * v / 2
    height = PHI + node[None, :] * v / 2 - energy[:, None]
    action = D_MGO * wave * np.sqrt(height) @ node_w   # 2 * integral of kappa
    return v / 2 * np.sum(node_w * np.exp(-action + 2 * D_MGO * wave * PHI**0.5))


def barrier_slope(v, h=1e-3):
    return (barrier_current(v + h) - barrier_current(v - h)) / (2 * h)


slope_zero = barrier_slope(0.0)


def barrier_factor(v):
    return barrier_slope(v) / slope_zero


alpha = D_MGO * wave / np.sqrt(PHI)
for v in (0.15, 0.3, 0.6):
    # tolerance: the cosh law drops second-order terms in bias/barrier height
    assert abs(barrier_factor(v) / np.cosh(alpha * v / 2) - 1) < 0.08
bar_diff, bar_dc = half_voltages(
    barrier_factor, lambda v: barrier_factor(v) * g_ap(v), v_max=1.5)
assert bar_dc < v_dc

# Two-terminal measurement with lead resistance
R_LEAD = 50.0
R_P = RA_P / AREA


def terminal_resistances(applied, g):
    amps = lambda v: current(g, v) / R_P
    v = brentq(lambda x: x + R_LEAD * amps(x) - applied, 0, applied, xtol=1e-13)
    return R_LEAD + R_P / g(v), applied / amps(v)


lead_target = ((R_P * (1 + T0) + R_LEAD) / (R_P + R_LEAD) - 1) / 2


def lead_gap(applied, which):
    r_ap = terminal_resistances(applied, g_ap)[which]
    r_p = terminal_resistances(applied, flat)[which]
    return r_ap / r_p - 1 - lead_target


lead_diff = brentq(lead_gap, 0.05, 2.0, args=(0,))
lead_dc = brentq(lead_gap, 0.05, 2.0, args=(1,))

# Second junction, known only by its differential half voltage
B_DIFF = 0.40
v1_b = brentq(lambda x: half_voltages(flat, ap_line(T0, x))[0] - B_DIFF, 0.3, 3)
b_dc = half_voltages(flat, ap_line(T0, v1_b))[1]

# Heating, field and current density at the dc half voltage
OXIDE, KAPPA = 100e-9, 1.4   # m, W/(m K)
heating = v_dc**2 / (RA_P * 1e-12) * OXIDE / KAPPA
field = v_dc / (D_MGO * 1e-7) / 1e6
density = v_dc / (RA_P * 1e-8) / 1e6

print(f"zero-bias TMR: {100*T0:.0f} %")
print(f"V1 (AP conductance doubles): {V1:.2f} V")
print(f"RA product, P state: {RA_P/1e3:.0f} kohm um^2; area: {AREA:.0f} um^2")
print(f"R_P: {R_P:.0f} ohm; zero-bias R_AP: {R_P*(1+T0):.0f} ohm")
print(f"G_P: {1e6/R_P:.0f} uS; zero-bias G_AP: {1e6*g_ap(0)/R_P:.0f} uS")
print(f"differential half voltage: {v_diff:.4f} V")
print(f"dc half voltage: {v_dc:.4f} V")
print(f"ratio dc/differential: {v_dc/v_diff:.6f}")
for v in (v_diff, v_dc):
    i_p, i_ap = current(flat, v), current(g_ap, v)
    print(f"at {v:.2f} V: I_P {1e6*i_p/R_P:.1f} uA, I_AP {1e6*i_ap/R_P:.1f} uA")
    print(f"at {v:.2f} V: dI/dV in AP {1e6*g_ap(v)/R_P:.1f} uS")
    print(f"at {v:.2f} V: I/V in AP {1e6*i_ap/v/R_P:.1f} uS")
    print(f"at {v:.2f} V: dc TMR {100*(i_p/i_ap-1):.1f} %")
    print(f"at {v:.2f} V: differential TMR {100*(1/g_ap(v)-1):.1f} %")
print(f"R_AP-normalized: diff {pess_diff:.4f} V, dc {pess_dc:.4f} V")
print(f"G_P also linear (doubles at 3 V): diff {both_diff:.4f} V, dc {both_dc:.4f} V")
for n, r in power_ratio.items():
    print(f"rise as |V|^{n:.1f}: ratio dc/differential {r:.4f}")
print(f"rise stops at {V_STOP:.2f} V: dc half voltage {stop_dc:.4f} V")
print(f"rise stops at {V_STOP:.2f} V: ratio {stop_dc/stop_diff:.3f}")
print(f"junction B: differential {B_DIFF:.2f} V, V1 {v1_b:.4f} V, dc {b_dc:.4f} V")
print(f"temperature: {TEMP:.0f} K; kT/e: {1e3*theta:.2f} mV")
print(f"cusp rounding 2kT/e: {2e3*theta:.1f} mV")
print(f"thermal rounding: diff {warm_diff:.4f} V, dc {warm_dc:.4f} V")
print(f"thermal rounding: ratio {warm_dc/warm_diff:.3f}")
print(f"barrier: {PHI:.1f} eV, {D_MGO:.1f} nm, mass {MASS:.1f} m_e")
print(f"barrier alpha: {alpha:.3f} 1/V")
print(f"barrier factor at {v_diff:.2f} V: {barrier_factor(v_diff):.3f}")
print(f"barrier factor at {v_dc:.2f} V: {barrier_factor(v_dc):.3f}")
print(f"cosh estimate at {v_dc:.2f} V: {np.cosh(alpha*v_dc/2):.3f}")
print(f"barrier curvature: diff {bar_diff:.4f} V, dc {bar_dc:.4f} V")
print(f"barrier curvature: ratio {bar_dc/bar_diff:.3f}")
print(f"leads {R_LEAD:.0f} ohm: diff {lead_diff:.4f} V, dc {lead_dc:.4f} V")
print(f"leads {R_LEAD:.0f} ohm: ratio {lead_dc/lead_diff:.4f}")
print(f"oxide below: {OXIDE*1e9:.0f} nm, {KAPPA:.1f} W/(m K)")
print(f"P-state heating at dc half voltage: {heating:.1f} K")
print(f"MgO field at dc half voltage: {field:.1f} MV/cm")
print(f"P-state current density there: {density:.4f} MA/cm^2")
print("success")
```

Output:

```
zero-bias TMR: 150 %
V1 (AP conductance doubles): 0.70 V
RA product, P state: 10 kohm um^2; area: 4 um^2
R_P: 2500 ohm; zero-bias R_AP: 6250 ohm
G_P: 400 uS; zero-bias G_AP: 160 uS
differential half voltage: 0.3000 V
dc half voltage: 0.6000 V
ratio dc/differential: 2.000000
at 0.30 V: I_P 120.0 uA, I_AP 58.3 uA
at 0.30 V: dI/dV in AP 228.6 uS
at 0.30 V: I/V in AP 194.3 uS
at 0.30 V: dc TMR 105.9 %
at 0.30 V: differential TMR 75.0 %
at 0.60 V: I_P 240.0 uA, I_AP 137.1 uA
at 0.60 V: dI/dV in AP 297.1 uS
at 0.60 V: I/V in AP 228.6 uS
at 0.60 V: dc TMR 75.0 %
at 0.60 V: differential TMR 34.6 %
R_AP-normalized: diff 0.5250 V, dc 1.0500 V
G_P also linear (doubles at 3 V): diff 0.4500 V, dc 0.9000 V
rise as |V|^0.5: ratio dc/differential 2.2500
rise as |V|^1.0: ratio dc/differential 2.0000
rise as |V|^2.0: ratio dc/differential 1.7321
rise as |V|^3.0: ratio dc/differential 1.5874
rise stops at 0.40 V: dc half voltage 0.8000 V
rise stops at 0.40 V: ratio 2.667
junction B: differential 0.40 V, V1 0.9333 V, dc 0.8000 V
temperature: 300 K; kT/e: 25.85 mV
cusp rounding 2kT/e: 51.7 mV
thermal rounding: diff 0.3517 V, dc 0.6971 V
thermal rounding: ratio 1.982
barrier: 3.0 eV, 2.0 nm, mass 0.4 m_e
barrier alpha: 3.741 1/V
barrier factor at 0.30 V: 1.178
barrier factor at 0.60 V: 1.793
cosh estimate at 0.60 V: 1.699
barrier curvature: diff 0.3000 V, dc 0.5514 V
barrier curvature: ratio 1.838
leads 50 ohm: diff 0.3029 V, dc 0.6069 V
leads 50 ohm: ratio 2.0034
oxide below: 100 nm, 1.4 W/(m K)
P-state heating at dc half voltage: 2.6 K
MgO field at dc half voltage: 3.0 MV/cm
P-state current density there: 0.0060 MA/cm^2
success
```
